**Brooks-Herring scattering: tests and a GaAs example**

The program tests the Born momentum-relaxation rate 1/τ = 2πNmL/(ε²k³) for singly charged ions, with L = ln(1+b) − b/(1+b) and b = 4k²/κ². Here N is the ion density, m the band mass, ε the relative permittivity, k the wave number and κ the inverse screening length, in Hartree atomic units. It asserts the Yukawa Fourier transform, the incoherent sum over random ions, the collision integral over final directions, the limits of L and the SI form. Numerically solved partial waves at weak coupling reproduce the complete Born cross section, with a printed ratio of 0.999954. For a compensated GaAs layer at 77 K with 4×10¹⁵ ions per cm³, Born scattering by the ions alone gives a mobility of about 7.3×10⁴ cm²/Vs and a Hall factor of 1.68. Optical phonons and electron-electron collisions bring the layer's own Hall factor closer to 1. The output also gives estimates of the mobility after separate changes for phase shifts, carrier statistics, optical phonons, neutral donors, electron-electron collisions and screening length. Of these estimates, the drifted-Maxwellian limit with Born rates and the halved screening length shift it most, to about 3.3×10⁴ and 1.0×10⁵ cm²/Vs.

## Verification by program

```python
"""Brooks-Herring momentum relaxation by screened ions (Hartree atomic units).
Result under test, for ions of unit charge:
    1/tau = 2 pi N m L(b) / (eps^2 k^3),  L = ln(1+b) - b/(1+b),  b = 4 k^2/kappa^2
N: ion density, m: band mass, eps: relative permittivity, k: wave number,
kappa: inverse screening length.  T denotes temperature in energy units.
The example is a lightly doped, compensated GaAs layer at 77 K.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, roots_genlaguerre, gamma

bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
time_au = sc.hbar / hartree
hartree_ev = hartree / sc.e
nm = 1e-9 / bohr
per_cm3 = 1e6 * bohr**3
mobility_cm2 = 1e4 * sc.e * bohr**2 / sc.hbar

# Rough typical GaAs parameters and chosen layer densities
mass, eps, eps_inf = 0.067, 12.9, 10.9
phonon_ev, gap_ev = 0.036, 1.5
temp_kelvin = 77.0
n_cm3, acceptor_cm3 = 2e15, 1e15
T = sc.k * temp_kelvin / hartree
n = n_cm3 * per_cm3
n_acc = acceptor_cm3 * per_cm3
n_don_plus = n + n_acc
n_ion = n_don_plus + n_acc
radius = eps / mass                       # effective Bohr radius
omega = phonon_ev / hartree_ev


def log_factor(b):
    return np.log1p(b) - b / (1 + b)


def ion_rate(k, kappa, density):
    return 2*np.pi*density*mass*log_factor(4*k**2/kappa**2)/(eps**2*k**3)


def debye_kappa(density, temperature):
    return np.sqrt(4*np.pi*density/(eps*temperature))


kappa = debye_kappa(n, T)
k3 = np.sqrt(2 * mass * 3 * T)
b3 = 4 * k3**2 / kappa**2

# Screened Poisson equation and Fourier transform of the Yukawa potential
r_s, kap_s, b_s = sp.symbols("r kappa b", positive=True)
yukawa = sp.exp(-kap_s*r_s)/r_s
laplacian = sp.diff(r_s*yukawa, r_s, 2)/r_s
assert sp.simplify(laplacian - kap_s**2*yukawa) == 0
for q_test in (0.4, 1.3, 3.0):
    radial = quad(lambda r: np.exp(-0.7*r)*np.sin(q_test*r), 0, 50, limit=300)[0]
    assert abs(4*np.pi*radial/q_test/(4*np.pi/(q_test**2+0.49)) - 1) < 1e-7

# Random ions scatter incoherently on average
rng = np.random.default_rng(4)
waves = 2*np.pi*np.array([[1, 0, 0], [0, 2, 1], [3, 1, 2], [2, 5, 1],
                           [4, 3, 0], [1, 1, 6], [7, 2, 3], [5, 5, 2]])
structure = []
for _ in range(1500):
    positions = rng.random((200, 3))
    amplitude = np.exp(1j*positions @ waves.T).sum(axis=0)
    structure.append(np.mean(abs(amplitude)**2)/200)
assert abs(np.mean(structure) - 1) < 0.05

# Collision integral over final directions, with k tilted from the field
c_nodes, c_weights = np.polynomial.legendre.leggauss(100)
phi = 2*np.pi*np.arange(160)/160
tilt = 0.7
for b_test in (0.5, 4.0, 20.0):
    kappa_test = 2*k3/np.sqrt(b_test)
    cos_between = (np.cos(tilt)*c_nodes[:, None]
                   + np.sin(tilt)*np.sqrt(1-c_nodes[:, None]**2)*np.cos(phi))
    q2 = 2*k3**2*(1-cos_between)
    v2 = (4*np.pi/(eps*(q2+kappa_test**2)))**2
    integrand = v2*(1-c_nodes[:, None]/np.cos(tilt))
    solid = np.sum(c_weights[:, None]*integrand)*2*np.pi/160
    direct = 2*np.pi*n_ion*mass*k3/(8*np.pi**3)*solid
    assert abs(direct/ion_rate(k3, kappa_test, n_ion)-1) < 1e-5

# Limits of the logarithmic factor
factor_s = sp.log(1+b_s)-b_s/(1+b_s)
assert sp.series(factor_s, b_s, 0, 3).removeO() == b_s**2/2
assert abs(log_factor(1e7)-(np.log(1e7)-1)) < 1e-6

# SI form of the rate
energy_si = 3*sc.k*temp_kelvin
rate_si = (n_ion/bohr**3*sc.e**4*log_factor(b3)
           / (16*np.sqrt(2)*np.pi*(eps*sc.epsilon_0)**2
              * np.sqrt(mass*sc.m_e)*energy_si**1.5))
assert abs(rate_si*time_au/ion_rate(k3, kappa, n_ion)-1) < 1e-6


def transport_cross_section(k, kap, strength, lmax=80, step=0.02):
    """Partial-wave momentum-transfer cross section; lengths in effective Bohr radii.
    Positive strength is attractive. Ratios of Numerov variables avoid overflow."""
    k = np.atleast_1d(k)[None, :]
    ell = np.arange(lmax+2)[:, None]
    last = int(12/kap/step)

    def numerov_term(index):
        r = index*step
        f = ell*(ell+1)/r**2 - 2*strength*np.exp(-kap*r)/r - k**2
        return np.minimum(step**2*f/12, 0.7)   # cap acts only deep in the barrier

    ratio = np.zeros((lmax+2, k.shape[1]))
    ratio[0] = step*strength/6                # finite origin terms for l = 0, 1
    ratio[1] = -0.2
    for index in range(1, last+1):
        t = numerov_term(index)
        ratio = 1/((2+10*t)/(1-t)-ratio)
    wave_ratio = (1-t)/(ratio*(1-numerov_term(last+1)))
    x0, x1 = k*last*step, k*(last+1)*step
    top = x1*spherical_jn(ell, x1)-wave_ratio*x0*spherical_jn(ell, x0)
    bottom = x1*spherical_yn(ell, x1)-wave_ratio*x0*spherical_yn(ell, x0)
    delta = np.arctan(top/bottom)
    return 4*np.pi/k[0]**2*np.sum((ell[:-1]+1)*np.sin(delta[:-1]-delta[1:])**2, axis=0)


# Weak coupling tests the complete Born result, including normalization
kap_scaled, k_scaled = kappa*radius, k3*radius
weak = 0.02
wave_sigma = 0.5*(transport_cross_section(k_scaled, kap_scaled, weak)[0]
                  + transport_cross_section(k_scaled, kap_scaled, -weak)[0])/weak**2
sigma_born = ion_rate(k3, kappa, n_ion)*mass/(n_ion*k3)/radius**2
assert abs(wave_sigma/sigma_born-1) < 0.005

# Maxwell-Boltzmann averages on a midpoint grid, x = E/T
dx = 0.005
x = (np.arange(8000)+0.5)*dx
weight = x**1.5*np.exp(-x)


def average(values, weights=weight):
    return np.sum(values*weights)/np.sum(weights)


def mobility(rate, weights=weight):
    return average(1/rate, weights)/mass*mobility_cm2


k_grid = np.sqrt(2*mass*T*x)
rate_ion = ion_rate(k_grid, kappa, n_ion)
mu_ion = mobility(rate_ion)
mu_closed = (8*np.sqrt(2)/np.pi**1.5*eps**2*T**1.5
             / (np.sqrt(mass)*n_ion*log_factor(b3))*mobility_cm2)
assert abs(mu_closed/mu_ion-1) < 0.05
hall = average(rate_ion**-2)/average(1/rate_ion)**2
hall_constant_log = average(x**3)/average(x**1.5)**2
assert abs(hall_constant_log-315*np.pi/512) < 1e-4
mu_drifted = mobility_cm2/(mass*average(rate_ion))

# Strong-coupling correction by phase shifts, averaged by Gauss-Laguerre nodes
nodes, node_weights = roots_genlaguerre(10, 3)
k_nodes = np.sqrt(2*mass*T*nodes)
sigma_plus = transport_cross_section(k_nodes*radius, kap_scaled, 1.0)*radius**2
sigma_minus = transport_cross_section(k_nodes*radius, kap_scaled, -1.0)*radius**2
rate_wave = k_nodes/mass*(n_don_plus*sigma_plus+n_acc*sigma_minus)


def node_mobility(rate):
    return np.sum(node_weights/(rate*nodes**1.5))/gamma(2.5)/mass*mobility_cm2


assert abs(node_mobility(ion_rate(k_nodes, kappa, n_ion))/mu_ion-1) < 0.01
mu_wave = node_mobility(rate_wave)
sigma_att = transport_cross_section(k_scaled, kap_scaled, 1.0)[0]
sigma_rep = transport_cross_section(k_scaled, kap_scaled, -1.0)[0]
fine = transport_cross_section(k_scaled, kap_scaled, 1.0, lmax=95, step=0.01)[0]
assert abs(fine/sigma_att-1) < 0.005

# Fermi-Dirac density, screening and average
n_band = 2*(mass*T/(2*np.pi))**1.5


def fermi(eta):
    return 1/(1+np.exp(x-eta))


def fermi_density(eta):
    return n_band*2/np.sqrt(np.pi)*np.sum(np.sqrt(x)*fermi(eta))*dx


def compressibility(eta):
    return (fermi_density(eta+1e-3)-fermi_density(eta-1e-3))/(2e-3*T)


assert abs(compressibility(-12)*T/fermi_density(-12)-1) < 1e-4
eta = brentq(lambda y: fermi_density(y)-n, -15, 5)
kappa_fd = np.sqrt(4*np.pi*compressibility(eta)/eps)
occupation = fermi(eta)
mu_fd = mobility(ion_rate(k_grid, kappa_fd, n_ion),
                 x**1.5*occupation*(1-occupation))


# Polar optical phonons: golden-rule momentum-loss rate with Froehlich coupling
def optical_parts(k, temperature):
    phonons = 1/np.expm1(omega/temperature)
    coupling = mass*omega*(1/eps_inf-1/eps)/k
    total = np.zeros_like(k)
    for sign, number in ((1, phonons), (-1, phonons+1)):
        final2 = k**2+sign*2*mass*omega
        allowed = final2 > 0
        ki, kf = k[allowed], np.sqrt(final2[allowed])
        angular = (2*ki*kf+(ki**2-kf**2)*np.log((ki+kf)/abs(ki-kf)))/(2*ki**2)
        total[allowed] += coupling[allowed]*number*angular
    return total


k_test = np.sqrt(2*mass*omega*1.8)
direct_optical = 0.0
occupation_test = 1/np.expm1(omega/T)
for sign, number in ((1, occupation_test), (-1, occupation_test+1)):
    k_final = np.sqrt(k_test**2+sign*2*mass*omega)
    q2 = k_test**2+k_final**2-2*k_test*k_final*c_nodes
    matrix2 = 2*np.pi*omega*(1/eps_inf-1/eps)/q2
    direct_optical += number*mass*k_final/(2*np.pi)*np.sum(
        c_weights*matrix2*(1-k_final*c_nodes/k_test))
assert abs(direct_optical/optical_parts(np.array([k_test]), T)[0]-1) < 1e-7
rate_optical = optical_parts(k_grid, T)
assert np.all(rate_ion+rate_optical > 0)
mu_optical = mobility(rate_ion+rate_optical)

# Neutral donors: isolated hydrogenic level and static Born potential
binding = mass/(2*eps**2)
n_neutral = n_don_plus*2*np.exp(eta+binding/T)
q_test = 1.7
form_direct = quad(lambda r: 4*r*np.exp(-2*r)*np.sin(q_test*r)/q_test, 0, 30)[0]
assert abs(form_direct-1/(1+q_test**2/4)**2) < 1e-7
u = 1+c_nodes
q2 = 2*k_grid[:, None]**2*u
form = 1/(1+q2*radius**2/4)**2
neutral_v = 4*np.pi/eps*(1-form)/q2
rate_neutral = n_neutral*mass*k_grid/(2*np.pi)*np.sum(
    c_weights*u*neutral_v**2, axis=1)
mu_neutral = mobility(rate_ion+rate_neutral)
mu_half = mobility(ion_rate(k_grid, 2*kappa, n_ion))

# Same layer at 300 K, all donors ionized
T_use = sc.k*300/hartree
n_donor = n_don_plus+n_neutral
n_use, ions_use = n_donor-n_acc, n_donor+n_acc
k_use = np.sqrt(2*mass*T_use*x)
rate_use = ion_rate(k_use, debye_kappa(n_use, T_use), ions_use)
optical_use = optical_parts(k_use, T_use)
assert np.all(rate_use+optical_use > 0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Band mass", mass, "electron masses")
show("Static relative permittivity", eps)
show("High-frequency relative permittivity", eps_inf)
show("Optical phonon energy", phonon_ev*1e3, "meV")
show("Band gap (rough)", gap_ev, "eV")
show("Temperature", temp_kelvin, "K")
show("Free-electron density", n_cm3, "cm^-3")
show("Acceptor density", acceptor_cm3, "cm^-3")
show("Ionized-donor density", n_don_plus/per_cm3, "cm^-3")
show("Total ion density", n_ion/per_cm3, "cm^-3")
show("Thermal energy", T*hartree_ev*1e3, "meV")
show("Effective Bohr radius", radius/nm, "nm")
show("Debye screening length", 1/kappa/nm, "nm")
show("Wave number at E=3kT", k3*nm, "nm^-1")
for multiple in (1, 3, 6):
    b = b3*multiple/3
    tau = time_au/ion_rate(k3*np.sqrt(multiple/3), kappa, n_ion)*1e12
    print(f"E={multiple}kT: b={b:.2f}, ln(1+b)={np.log1p(b):.4f}, "
          f"b/(1+b)={b/(1+b):.4f}, L={log_factor(b):.4f}, tau={tau:.3f} ps")
show("Ion-limited mobility, full average", mu_ion, "cm2/Vs")
show("Ion-limited mobility, L fixed at 3kT", mu_closed, "cm2/Vs")
show("Ion-limited Hall factor, full L", hall)
show("Ion-limited Hall factor, constant L", hall_constant_log)
show("Apparent Hall density n/r_H, ions alone", n_cm3/hall, "cm^-3")
show("Weak-coupling partial-wave/Born ratio", wave_sigma/sigma_born, digits=6)
show("Born parameter 1/(k a) at 3kT", 1/k_scaled)
show("Born cross section at 3kT", sigma_born*(radius/nm)**2, "nm^2")
show("Attractive partial-wave/Born ratio at 3kT", sigma_att/sigma_born)
show("Repulsive partial-wave/Born ratio at 3kT", sigma_rep/sigma_born)
show("Mobility with phase shifts", mu_wave, "cm2/Vs")
show("Density / effective band density", n/n_band)
show("Mobility with Fermi-Dirac statistics", mu_fd, "cm2/Vs")
show("Mobility with optical phonons, relaxation-rate estimate", mu_optical, "cm2/Vs")
show("Hydrogenic donor binding energy", binding*hartree_ev*1e3, "meV")
show("Estimated neutral-donor density", n_neutral/per_cm3, "cm^-3")
show("Mobility with neutral donors, static Born estimate", mu_neutral, "cm2/Vs")
show("Mobility in drifted-Maxwellian limit, Born rates", mu_drifted, "cm2/Vs")
show("Electrons in one Debye sphere", 4*np.pi*n/(3*kappa**3))
show("Ion spacing N^(-1/3)", n_ion**(-1/3)/nm, "nm")
show("Mobility with half screening length", mu_half, "cm2/Vs")
show("3kT / band gap", 3*T*hartree_ev/gap_ev)
show("300 K free-electron density", n_use/per_cm3, "cm^-3")
show("300 K total ion density", ions_use/per_cm3, "cm^-3")
show("300 K ion-limited mobility", mobility(rate_use), "cm2/Vs")
show("300 K mobility with optical phonons, relaxation-rate estimate", mobility(rate_use+optical_use), "cm2/Vs")
print("PASS")
```

Printed output:

```
Band mass: 0.067 electron masses
Static relative permittivity: 12.9
High-frequency relative permittivity: 10.9
Optical phonon energy: 36 meV
Band gap (rough): 1.5 eV
Temperature: 77 K
Free-electron density: 2e+15 cm^-3
Acceptor density: 1e+15 cm^-3
Ionized-donor density: 3e+15 cm^-3
Total ion density: 4e+15 cm^-3
Thermal energy: 6.635 meV
Effective Bohr radius: 10.19 nm
Debye screening length: 48.63 nm
Wave number at E=3kT: 0.1871 nm^-1
E=1kT: b=110.39, ln(1+b)=4.7131, b/(1+b)=0.9910, L=3.7220, tau=0.810 ps
E=3kT: b=331.18, ln(1+b)=5.8057, b/(1+b)=0.9970, L=4.8087, tau=3.256 ps
E=6kT: b=662.35, ln(1+b)=6.4973, b/(1+b)=0.9985, L=5.4988, tau=8.053 ps
Ion-limited mobility, full average: 7.279e+04 cm2/Vs
Ion-limited mobility, L fixed at 3kT: 7.424e+04 cm2/Vs
Ion-limited Hall factor, full L: 1.681
Ion-limited Hall factor, constant L: 1.933
Apparent Hall density n/r_H, ions alone: 1.19e+15 cm^-3
Weak-coupling partial-wave/Born ratio: 0.999954
Born parameter 1/(k a) at 3kT: 0.5246
Born cross section at 3kT: 237.5 nm^2
Attractive partial-wave/Born ratio at 3kT: 0.9804
Repulsive partial-wave/Born ratio at 3kT: 0.8296
Mobility with phase shifts: 7.747e+04 cm2/Vs
Density / effective band density: 0.03534
Mobility with Fermi-Dirac statistics: 7.314e+04 cm2/Vs
Mobility with optical phonons, relaxation-rate estimate: 5.818e+04 cm2/Vs
Hydrogenic donor binding energy: 5.478 meV
Estimated neutral-donor density: 4.902e+14 cm^-3
Mobility with neutral donors, static Born estimate: 7.002e+04 cm2/Vs
Mobility in drifted-Maxwellian limit, Born rates: 3.274e+04 cm2/Vs
Electrons in one Debye sphere: 0.9636
Ion spacing N^(-1/3): 63 nm
Mobility with half screening length: 1.016e+05 cm2/Vs
3kT / band gap: 0.01327
300 K free-electron density: 2.49e+15 cm^-3
300 K total ion density: 4.49e+15 cm^-3
300 K ion-limited mobility: 3.295e+05 cm2/Vs
300 K mobility with optical phonons, relaxation-rate estimate: 1.068e+04 cm2/Vs
PASS
```
